# Emissivity Error in a Wien-Law Pyrometer Reading at 1000 K

## Problem

A GaAs wafer in a vapour-phase epitaxy reactor is at 1000 K. A pyrometer views it at normal incidence through a narrow filter centred at a vacuum wavelength of 0.95 µm. The instrument converts the received radiance to temperature with Wien's law, using an emissivity entered by the operator. The entered value is wrong by ten per cent of the true emissivity.

How large is the resulting temperature error, and what is its sign? What happens to the wafer if the pyrometer controls the heater? Which other effects are comparable?

Let $T$ be the true wafer temperature, $T_{\rm ind}$ the indicated temperature, $\varepsilon$ the true emissivity at the pyrometer wavelength and $\varepsilon_{\rm set}$ the entered one. The fractional error $\delta$ is defined relative to the true value:

$$
\varepsilon_{\rm set}=(1+\delta)\,\varepsilon .
$$

A positive $\delta$ thus means that the setting is too high. At first the wafer temperature is held fixed, the radiance scale of the instrument is taken as correct, and stray light and window losses are absent.

## A tempting solution

A hot surface radiates a power $\varepsilon\sigma T^4$ per unit area, where $\sigma$ is the Stefan–Boltzmann constant. The instrument explains the same signal with its own emissivity and temperature, so

$$
\varepsilon_{\rm set}T_{\rm ind}^4=\varepsilon T^4 .
$$

Dividing by $\varepsilon$ and taking logarithms gives

$$
\ln(1+\delta)+4\ln\frac{T_{\rm ind}}{T}=0 .
$$

For small errors, $\ln(1+\delta)\simeq\delta$ and $\ln(T_{\rm ind}/T)\simeq(T_{\rm ind}-T)/T$. Hence

$$
T_{\rm ind}-T\simeq-\frac{T\delta}{4}.
$$

With $\delta=0.10$ the reading would be $1000\times0.10/4=25$ K too low.

## Where it fails

The balance between the actual signal and the interpreted signal is the right idea, and so is the sign. The fault is the factor $T^4$. It describes radiation summed over all wavelengths and directions, for an emissivity that does not depend on wavelength or temperature. This pyrometer receives a narrow band at 0.95 µm, where the radiance rises with temperature much faster than $T^4$.

The spectral radiance of a black body is given by Planck's law,

$$
L(\lambda,T)=\frac{2hc^2}{\lambda^5}\,\frac{1}{e^x-1},
\qquad x=\frac{c_2}{\lambda T},
\qquad c_2=\frac{hc}{k},
$$

where $h$ is Planck's constant, $c$ the speed of light and $k$ Boltzmann's constant. With $c_2=14387.77$ µm K,

$$
x=\frac{14387.77}{0.95\times1000}=15.145 .
$$

Since $e^x$ is very large, the 1 in the denominator can be dropped. This gives Wien's law,

$$
L_W(\lambda,T)=\frac{2hc^2}{\lambda^5}e^{-c_2/(\lambda T)} .
$$

The proposed answer can now be put to the instrument. If it indicated 975 K, the black-body radiance used in its interpretation would be smaller than that at 1000 K by the factor

$$
\exp\left[-15.145\left(\frac{1000}{975}-1\right)\right]\simeq0.68 .
$$

A setting that is ten per cent high requires a reduction by the factor $1/1.1\simeq0.91$. The supposed 25 K shift changes the radiance far too much, so the actual shift must be smaller.

## The right solution

The received signal is proportional to $\varepsilon L_W(\lambda,T)$. The instrument interprets it as $\varepsilon_{\rm set}L_W(\lambda,T_{\rm ind})$. The optical constants and the prefactor $2hc^2/\lambda^5$ are common to both sides and cancel:

$$
\varepsilon e^{-c_2/(\lambda T)}
=(1+\delta)\varepsilon e^{-c_2/(\lambda T_{\rm ind})}.
$$

Divide by $\varepsilon$ and take logarithms:

$$
-\frac{c_2}{\lambda T}
=\ln(1+\delta)-\frac{c_2}{\lambda T_{\rm ind}} .
$$

Move the last term to the left and the first to the right, then multiply by $\lambda/c_2$:

$$
\frac1{T_{\rm ind}}
=\frac1T+\frac{\lambda}{c_2}\ln(1+\delta).
$$

The true emissivity has cancelled, so only the ratio of the two emissivities matters. Define $s=\lambda T/c_2=1/x$. Taking the reciprocal gives

$$
T_{\rm ind}=\frac{T}{1+s\ln(1+\delta)} .
$$

To find the shift for small $\delta$, write $u=s\ln(1+\delta)=s(\delta-\delta^2/2+\cdots)$ and use $1/(1+u)=1-u+u^2-\cdots$. To second order, $u^2=s^2\delta^2$, and therefore

$$
T_{\rm ind}-T
=-sT\delta+sT\left(\frac12+s\right)\delta^2+O(\delta^3).
$$

The coefficient of the first term sets the sensitivity,

$$
S=sT=\frac{\lambda T^2}{c_2}.
$$

For the present wafer $s=0.06603$ and $S=66.03$ K. A ten per cent error therefore gives a first-order shift of magnitude

$$
S|\delta|=66.03\times0.10=6.6\ {\rm K}.
$$

The second-order term is $66.03\,(0.5+0.06603)(0.10)^2=0.37$ K. It is positive for either sign of $\delta$, so it reduces a downward shift and enlarges an upward one. The closed formula gives

$$
\delta=+0.10:\quad
T_{\rm ind}=\frac{1000}{1+0.06603\ln1.1}=993.75\ {\rm K},
$$

$$
\delta=-0.10:\quad
T_{\rm ind}=\frac{1000}{1+0.06603\ln0.9}=1007.01\ {\rm K}.
$$

The two shifts are $-6.25$ K and $+7.01$ K. The value 6.6 K is the linear estimate that lies between their magnitudes.

The sign has a simple meaning. An instrument told that the surface emits well needs a lower temperature to explain the same signal. One told that it emits poorly needs a higher temperature.

## Why the exponent matters

The first-order shift can be written as $-T\delta/p$, where $p=d\ln L/d\ln T$ is the local power with which the signal grows with temperature. The tempting solution used $p=4$. Planck's law gives the correct value for a narrow band. Because $x\propto1/T$ at fixed wavelength, $dx/d\ln T=-x$, and

$$
p=-x\frac{d}{dx}\left[-\ln(e^x-1)\right]
=\frac{x e^x}{e^x-1}
=\frac{x}{1-e^{-x}} .
$$

For $x\gg1$ this becomes $p\simeq x$, which is the Wien result. Here $p\simeq15.1$, so the same signal error costs about a quarter of the temperature error found from $T^4$.

In the opposite limit, $x\ll1$, the expansion $1-e^{-x}\simeq x$ gives $p\simeq1$. The radiance is then proportional to temperature, and a ten per cent emissivity error produces a first-order error of ten per cent in temperature. Wien's law cannot be used in that limit.

Within the Wien regime, $S=\lambda T^2/c_2$ favours a short wavelength. The price is signal. From $\ln L_W=\text{constant}-5\ln\lambda-c_2/(\lambda T)$,

$$
\frac{d\ln L_W}{d\ln\lambda}=x-5\simeq10.1 .
$$

A wavelength one per cent shorter thus lowers the sensitivity to emissivity by one per cent, but also lowers the spectral radiance by about ten per cent.

## When the pyrometer controls the heater

In closed loop, the controller holds $T_{\rm ind}$ at 1000 K and the wafer temperature moves. Solving the reciprocal relation for $T$ gives

$$
\frac1T=\frac1{T_{\rm ind}}-\frac{\lambda}{c_2}\ln(1+\delta),
$$

$$
T=\frac{T_{\rm ind}}{1-(\lambda T_{\rm ind}/c_2)\ln(1+\delta)} .
$$

With $T_{\rm ind}=1000$ K, the factor $\lambda T_{\rm ind}/c_2$ is again 0.06603. A setting ten per cent high puts the wafer at 1006.33 K; one ten per cent low puts it at 993.09 K. A high setting makes the reading too low, so the controller adds heat. The displayed temperature remains at its target and does not reveal the error.

## The GaAs wafer

The emissivity enters the example through the surface reflectance. Take a rough refractive index $n_s=3.7$ for hot GaAs at this wavelength and neglect the small effect of absorption on reflection. For an opaque, smooth surface, Kirchhoff's law gives $\varepsilon=1-R$, where $R$ is the normal-incidence reflectance:

$$
\varepsilon=1-\left(\frac{3.7-1}{3.7+1}\right)^2=0.670 .
$$

Settings ten per cent above and below this are 0.737 and 0.603.

The wafer must also be opaque. The photon energy is $hc/\lambda=1.305$ eV, above the rough hot GaAs gap of 1.1 eV. For a rough absorption coefficient of $10^4$ cm$^{-1}$ and a thickness of 350 µm, or 0.035 cm, the optical depth is $10^4\times0.035=350$. Transmission through the wafer is negligible. A material whose gap exceeds the photon energy may instead let light from the wafer carrier through, and the relation $\varepsilon=1-R$ then fails.

## Other errors at the same operating point

Suppose now that the emissivity setting is correct for the bare wafer, but the signal is multiplied by $1+\eta$. This is equivalent to replacing $1+\delta$ by $1/(1+\eta)$ in the main formula. The first-order reading error is therefore $+S\eta$.

**Wien's law.** The ratio of Wien to Planck radiance is $e^{-x}(e^x-1)=1-e^{-x}$. The relative deficit is $e^{-x}=2.65\times10^{-7}$. Reading a Planck signal with Wien's law causes an error of about $66.03\times2.65\times10^{-7}=1.7\times10^{-5}$ K, which is negligible here.

**Filter width.** Let the filter have a flat response of full width $w=20$ nm, and let the instrument treat it as a single wavelength. In a Taylor expansion about the centre, the linear term averages to zero and the mean square displacement is $w^2/12$. The relative signal excess is therefore $(w^2/24)L''/L$, where primes denote derivatives with respect to $\lambda$. In the Wien regime $L'/L=(x-5)/\lambda$. Differentiating this ratio, with $dx/d\lambda=-x/\lambda$, gives

$$
\frac{L''}{L}=\left(\frac{L'}{L}\right)^2+\frac{d}{d\lambda}\frac{x-5}{\lambda}
=\frac{(x-5)^2-2x+5}{\lambda^2}
=\frac{x^2-12x+30}{\lambda^2}.
$$

The excess is $1.43\times10^{-3}$, and the reading error is $66.03\times1.43\times10^{-3}\simeq+0.09$ K. An instrument calibrated for its actual band removes this error.

**Window deposit.** If a deposit on a cool window removes 5% of the light and its own emission is negligible, the signal factor is 0.95. The reading becomes $1000/[1-0.06603\ln0.95]$ K, an error of $-3.4$ K. Window loss and emissivity error cannot be distinguished from this one signal.

**Reflected heater light.** Suppose that the wafer reflects light from a black heater at 1300 K into the pyrometer with an effective view fraction of 0.001. This fraction is an assumed number and depends strongly on reactor geometry. The ratio of stray to wafer signal is

$$
\eta=\frac{1-0.670}{0.670}\,(0.001)
\exp\left[15.145\left(1-\frac{1000}{1300}\right)\right]
\simeq0.016 .
$$

The reading is about 1.1 K too high. The exponential makes even a small amount of hotter light matter.

**Calibration temperature.** If the setting was correct 100 K below the growth temperature, a rough index change of $3\times10^{-4}$ K$^{-1}$ gives an index of 3.67 and an emissivity of 0.673 there. Keeping that setting at 1000 K makes the reading about 0.3 K too low.

## A growing film can exceed the ten per cent error

Let a transparent AlAs film of rough index $n_f=3.0$ grow on the GaAs. Its interfaces reflect amplitudes

$$
a=\frac{1-n_f}{1+n_f},\qquad
b=\frac{n_f-n_s}{n_f+n_s}.
$$

A round trip through thickness $d$ gives the phase $\phi=4\pi n_fd/\lambda$. Let $E=e^{i\phi}$. Light entering and leaving the film contributes the transmission product $1-a^2$, and each internal reflection at the top surface contributes $-a$. The total reflected amplitude is therefore

$$
r=a+(1-a^2)bE\sum_{m=0}^{\infty}(-abE)^m
=\frac{a+bE}{1+abE}.
$$

The last form follows by summing the geometric series and combining the fractions. Its squared magnitude is

$$
R=\frac{a^2+b^2+2ab\cos\phi}{1+a^2b^2+2ab\cos\phi}.
$$

The derivative of $R$ with respect to $\cos\phi$ has the sign of $2ab(1-a^2)(1-b^2)$. Here $a$ and $b$ are both negative, so this is positive and the reflectance is smallest at $\cos\phi=-1$. With absorption in the GaAs still neglected, the first such thickness is

$$
d=\frac{\lambda}{4n_f}=79.2\ {\rm nm}.
$$

At that thickness $E=-1$. Substituting $a$ and $b$ and multiplying numerator and denominator by $(1+n_f)(n_f+n_s)$ leaves $2(n_s-n_f^2)$ above and $2(n_s+n_f^2)$ below, so

$$
R=\left(\frac{n_s-n_f^2}{n_s+n_f^2}\right)^2
=\left(\frac{3.7-9}{3.7+9}\right)^2=0.174 .
$$

The emissivity is now 0.826, which is 23% above the bare-wafer value. If the setting stays at 0.670, the reading is

$$
T_{\rm ind}=\frac{1000}{1-0.06603\ln1.233}\simeq1014\ {\rm K}.
$$

At fixed wafer temperature, the error is 14 K, about twice the shift in the original problem. When $\cos\phi$ returns to 1, the reflectance returns to its bare-wafer value and this error vanishes. The reading therefore oscillates as the film thickens, although the wafer temperature does not.

## What this means for a reactor

A temperature near 1000 K is in the usual range for vapour-phase epitaxy of GaAs, and a wavelength near 0.95 µm suits an opaque GaAs wafer. The indices, gap and absorption coefficient above are rough typical values; the window loss and heater view fraction are illustrative. The 6.6 K estimate does not depend on the indices, since it follows from $\lambda$, $T$ and the stated fractional error. The assumption most strongly broken in this example is that of a constant emissivity during growth: the film moves the reading by up to 14 K. For a smooth, opaque sample, measuring the reflectance at the same wavelength and angle during growth and using $\varepsilon=1-R$ removes this part of the error. It does not remove window loss or reflected heater light. Roughness that scatters light out of the reflectance detector also breaks the correction, because the missing light is then mistaken for absorption.
